# Zur-McGill lattice matching: what the tolerances and the area cap control: verification in Python

```python
"""Zur-McGill lattice matching of a film and a substrate surface.

Result under test: all matches of two plane lattices within a length tolerance
and an angle tolerance are found by (a) listing integer superlattices in
normal form, (b) reducing their bases, (c) comparing only pairs inside an area
window, and (d) trying a finite list of film bases. A match is a new relation
only if the gcd of the 2x2 minors of its two stacked integer matrices is 1.

Symbols: film, sub = matrices whose columns are primitive vectors (angstrom);
p, q = film and substrate cells in the common cell; u = reduced basis of the
substrate superlattice; v = film basis laid on u; M, N = integer coordinates
of v and u; g = gcd of minors; strain = principal stretch of the film minus 1.
"""
import itertools
import math
import numpy as np
from scipy.constants import e as charge, giga, angstrom

EPS = 1e-9


def lattice(a, b, degrees):
    t = math.radians(degrees)
    return np.array([[a, b * math.cos(t)], [0.0, b * math.sin(t)]])


def sublattices(n):
    return [np.array([[i, j], [0, n // i]])
            for i in range(1, n + 1) if n % i == 0 for j in range(i)]


def reduce_basis(basis):
    """Right-handed reduced basis; at a tie the acute choice is taken."""
    u, v = basis[:, 0], basis[:, 1]
    while True:
        if u @ u > (v @ v) * (1 + EPS):
            u, v = v, u
        v = v - math.ceil(v @ u / (u @ u) - 0.5 - EPS) * u
        if v @ v >= (u @ u) * (1 - EPS):
            break
    if u[0] * v[1] - u[1] * v[0] < 0:
        v = -v
    v = v - math.ceil(v @ u / (u @ u) - 0.5 - EPS) * u
    return np.column_stack([u, v])


def shape(basis):
    """Two lengths and the enclosed angle in radians."""
    a, b = np.hypot(*basis[:, 0]), np.hypot(*basis[:, 1])
    return a, b, math.acos(basis[:, 0] @ basis[:, 1] / (a * b))


def area_window(tol_len, tol_ang):
    """Allowed range of film area over substrate area."""
    s = math.sin(tol_ang) / math.sqrt(3)
    return ((math.cos(tol_ang) - s) / (1 + tol_len) ** 2,
            (1 + s) / (1 - tol_len) ** 2)


def matching_bases(su, w, sw, tol_len, tol_ang):
    """All bases of the film superlattice w that fit the shape su."""
    reach = su[1] / (1 - tol_len)
    nx = int(reach / (sw[0] * math.sin(sw[2])) + EPS)
    ny = int(reach / (sw[1] * math.sin(sw[2])) + EPS)
    x, y = np.meshgrid(np.arange(-nx, nx + 1), np.arange(-ny, ny + 1))
    c = np.array([x.ravel(), y.ravel()])
    pts = w @ c
    length = np.hypot(pts[0], pts[1])
    i = np.flatnonzero(abs(su[0] - length) <= tol_len * length)
    j = np.flatnonzero(abs(su[1] - length) <= tol_len * length)
    if len(i) == 0 or len(j) == 0:
        return []
    det = np.outer(c[0, i], c[1, j]) - np.outer(c[1, i], c[0, j])
    cosine = (pts[:, i].T @ pts[:, j]) / np.outer(length[i], length[j])
    angle = np.arccos(np.clip(cosine, -1, 1))
    ok = (det == 1) & (abs(angle - su[2]) <= tol_ang)
    return [np.column_stack([pts[:, i[k]], pts[:, j[m]]])
            for k, m in zip(*np.nonzero(ok))]


def search(film, sub, max_area, tol_len, tol_ang):
    """Relations (u, v), superlattice pairs accepted by the full comparison,
    pairs accepted by comparing acute reduced bases only, pairs compared."""
    area_f, area_s = np.linalg.det(film), np.linalg.det(sub)
    low, high = area_window(tol_len, tol_ang)
    relations, full, acute_only, compared = [], set(), set(), 0
    film_store = {}
    for q in range(1, int(max_area / area_s + EPS) + 1):
        subs = [reduce_basis(sub @ h) for h in sublattices(q)]
        ratio = q * area_s / area_f
        p_first = max(1, math.ceil(low * ratio - EPS))
        for p in range(p_first, math.floor(high * ratio + EPS) + 1):
            if p not in film_store:
                ws = [reduce_basis(film @ h) for h in sublattices(p)]
                film_store[p] = [(w, shape(w)) for w in ws]
            for iu, u in enumerate(subs):
                su = shape(u)
                for iw, (w, sw) in enumerate(film_store[p]):
                    compared += 1
                    fold_u = min(su[2], math.pi - su[2])
                    fold_w = min(sw[2], math.pi - sw[2])
                    if (abs(su[0] - sw[0]) <= tol_len * sw[0]
                            and abs(su[1] - sw[1]) <= tol_len * sw[1]
                            and abs(fold_u - fold_w) <= tol_ang):
                        acute_only.add((q, iu, p, iw))
                    found = matching_bases(su, w, sw, tol_len, tol_ang)
                    if found:
                        full.add((q, iu, p, iw))
                        relations += [(u, v) for v in found]
    return relations, full, acute_only, compared


def direct_search(film, sub, max_area, tol_len, tol_ang):
    """Same matches from plain lists of lattice vectors: no normal forms,
    no reduction procedure, no area window."""
    def points(basis, radius):
        short = min(np.hypot(*basis[:, 0]), np.hypot(*basis[:, 1]))
        k = int(radius / (short * math.sin(math.pi / 3))) + 2
        c = np.array(list(itertools.product(range(-k, k + 1), repeat=2))).T
        r = basis @ c
        d = np.hypot(r[0], r[1])
        keep = (d > EPS) & (d <= radius * (1 + EPS))
        return c[:, keep], r[:, keep], d[keep]

    q_max = int(max_area / np.linalg.det(sub) + EPS)
    shortest = min(np.hypot(*sub[:, 0]), np.hypot(*sub[:, 1]))
    radius = max_area / (shortest * math.sin(math.pi / 3))
    c, r, d = points(sub, radius)
    cf, rf, df = points(film, radius / (1 - tol_len))
    det = np.outer(c[0], c[1]) - np.outer(c[1], c[0])
    dot = r.T @ r
    sq = (d ** 2)[:, None]
    good = ((det >= 1) & (det <= q_max) & (sq <= (d ** 2)[None, :] * (1 + EPS))
            & (dot <= sq * (0.5 + EPS)) & (dot > sq * (-0.5 + EPS)))
    out = []
    for a, b in zip(*np.nonzero(good)):
        gamma = math.acos(dot[a, b] / (d[a] * d[b]))
        i = np.flatnonzero(abs(d[a] - df) <= tol_len * df)
        j = np.flatnonzero(abs(d[b] - df) <= tol_len * df)
        if len(i) == 0 or len(j) == 0:
            continue
        detf = np.outer(cf[0, i], cf[1, j]) - np.outer(cf[1, i], cf[0, j])
        cosine = (rf[:, i].T @ rf[:, j]) / np.outer(df[i], df[j])
        angle = np.arccos(np.clip(cosine, -1, 1))
        ok = (detf >= 1) & (abs(angle - gamma) <= tol_ang)
        u = np.column_stack([r[:, a], r[:, b]])
        for k, m in zip(*np.nonzero(ok)):
            out.append((u, np.column_stack([rf[:, i[k]], rf[:, j[m]]])))
    return out


def det_int(m):
    return int(m[0, 0] * m[1, 1] - m[0, 1] * m[1, 0])


def adjugate(m):
    return np.array([[m[1, 1], -m[0, 1]], [-m[1, 0], m[0, 0]]])


def strains_of(u, v):
    return np.linalg.svd(u @ np.linalg.inv(v), compute_uv=False) - 1


def classify(relations, film, sub):
    """Merge symmetry copies (square substrate, hexagonal film)."""
    classes = {}
    inv_f, inv_s = np.linalg.inv(film), np.linalg.inv(sub)
    for u, v in relations:
        M = np.rint(inv_f @ v).astype(int)
        N = np.rint(inv_s @ u).astype(int)
        rows = np.vstack([M, N])
        g = math.gcd(*[det_int(rows[[i, j]])
                       for i, j in itertools.combinations(range(4), 2)])
        F = u @ np.linalg.inv(v)
        strain = np.linalg.svd(F, compute_uv=False) - 1
        turn = math.degrees(math.atan2(F[1, 0] - F[0, 1],
                                       F[0, 0] + F[1, 1])) % 30
        twist = abs(min(turn, 30 - turn))
        key = (det_int(N), det_int(M), g, round(float(strain[0]), 6),
               round(float(strain[1]), 6), round(twist, 4))
        size = abs(rows).sum() - 0.01 * rows.sum()
        if key not in classes or size < classes[key]["size"]:
            classes[key] = dict(q=key[0], p=key[1], g=g, strain=strain,
                                twist=twist, M=M, N=N, u=u, v=v, size=size)
    return classes


def ranked(classes):
    new = [c for c in classes.values() if c["g"] == 1]
    return sorted(new, key=lambda c: (c["q"], max(abs(c["strain"]))))


# ---- test: normal forms list every subgroup of given index exactly once ----
for n in range(1, 8):
    cells = list(itertools.product(range(n), repeat=2))

    def generated(s, t):
        return frozenset(((i * s[0] + j * t[0]) % n, (i * s[1] + j * t[1]) % n)
                         for i in range(n) for j in range(n))
    subgroups = {x for x in (generated(s, t) for s in cells for t in cells)
                 if len(x) == n}
    forms = [generated(tuple(h[:, 0]), tuple(h[:, 1])) for h in sublattices(n)]
    assert len(set(forms)) == len(forms) and set(forms) == subgroups
    assert len(forms) == sum(k for k in range(1, n + 1) if n % k == 0)

# ---- input of the example (rough typical values) ----
a_film_cubic, a_sub_cubic = 6.48, 5.65
tol_len, tol_deg, max_area = 0.01, 1.0, 260.0
tol_ang = math.radians(tol_deg)
a_f, a_s = a_film_cubic / math.sqrt(2), a_sub_cubic / math.sqrt(2)
film, sub = lattice(a_f, a_f, 60), lattice(a_s, a_s, 90)
area_f, area_s = np.linalg.det(film), np.linalg.det(sub)

# ---- test: reduced lengths are the successive minima ----
grid = np.array(list(itertools.product(range(-13, 14), repeat=2))).T
grid = grid[:, np.any(grid != 0, axis=0)]
for base in (film, lattice(4.0, 5.0, 75)):
    for n in range(1, 9):
        for h in sublattices(n):
            z = grid[:, np.all((adjugate(h) @ grid) % n == 0, axis=0)]
            d = np.hypot(*(base @ z))
            k = int(np.argmin(d))
            apart = z[0] * z[1, k] - z[1] * z[0, k] != 0
            w1, w2, ang = shape(reduce_basis(base @ h))
            assert abs(w1 - d[k]) < 1e-8 and abs(w2 - d[apart].min()) < 1e-8
            assert math.pi / 3 - 1e-7 <= ang <= 2 * math.pi / 3 + 1e-7

# ---- search, and test against the direct search ----
relations, full, acute_only, compared = search(film, sub, max_area,
                                               tol_len, tol_ang)
classes = classify(relations, film, sub)
direct = classify(direct_search(film, sub, max_area, tol_len, tol_ang),
                  film, sub)
assert len(classes) > 0 and set(classes) == set(direct)

# ---- test: gcd rule against counted coincidence points; stretch formula ----
for c in classes.values():
    q, M, N = c["q"], c["M"], c["N"]
    box = np.array(list(itertools.product(range(q), repeat=2))).T
    hits = int(np.all((M @ adjugate(N) @ box) % q == 0, axis=0).sum())
    assert hits * q == q * q * c["g"]
    su, sv = shape(c["u"]), shape(c["v"])
    r1, r2 = su[0] / sv[0], su[1] / sv[1]
    t = (r1 ** 2 + r2 ** 2 - 2 * r1 * r2 * math.cos(su[2]) * math.cos(sv[2])
         ) / math.sin(sv[2]) ** 2
    d = q * area_s / (c["p"] * area_f)
    root = math.sqrt(max(t * t / 4 - d * d, 0.0))
    stretch = np.sqrt([t / 2 + root, t / 2 - root])
    assert np.allclose(stretch - 1, c["strain"], atol=1e-7)

# ---- test: relation built by hand, and its redundant double cell ----
hand = np.array([2 * a_s / (math.sqrt(3) * a_f) - 1, 8 * a_s / (7 * a_f) - 1])
for cells_gcd in ((8, 7, 1), (16, 14, 2)):
    assert any((c["q"], c["p"], c["g"]) == cells_gcd
               and np.allclose(c["strain"], hand, atol=1e-9)
               for c in classes.values())

# ---- test: a mirrored oblique lattice fools the acute comparison ----
oblique, mirrored = lattice(4.0, 5.0, 75), lattice(4.0, 5.0, 105)
rel_m, full_m, acute_m, _ = search(mirrored, oblique,
                                   1.01 * np.linalg.det(oblique),
                                   tol_len, tol_ang)
assert len(rel_m) == 0 and len(full_m) == 0 and len(acute_m) == 1

order = ranked(classes)
best = order[0]

# ---- neglected effects: heat, lattice-constant error, reconstruction ----
alpha_f, alpha_s, heating = 5e-6, 6e-6, 300.0
film_hot, sub_hot = film * (1 + alpha_f * heating), sub * (1 + alpha_s * heating)
hot_shift = strains_of(sub_hot @ best["N"], film_hot @ best["M"]) - best["strain"]
assert np.allclose(hot_shift, (alpha_s - alpha_f) * heating, atol=1e-5)
hot_order = ranked(classify(search(film_hot, sub_hot, max_area, tol_len,
                                   tol_ang)[0], film_hot, sub_hot))
error_a = 0.01
film_err = film * (1 + error_a / a_film_cubic)
err_shift = strains_of(sub @ best["N"], film_err @ best["M"]) - best["strain"]


def cells_with_reconstruction(N, nx, ny):
    q = det_int(N)
    side = 4 * q
    z = np.array(list(itertools.product(range(side), repeat=2))).T
    inside = np.all((adjugate(N) @ z) % q == 0, axis=0)
    inside &= (z[0] % nx == 0) & (z[1] % ny == 0)
    return side * side // int(inside.sum())


q_rec = min(cells_with_reconstruction(best["N"], 2, 4),
            cells_with_reconstruction(best["N"], 4, 2))

# ---- neglected effect: elastic energy of the residual strain in a (111)
# film; the misfit energy of the interface is not included ----
c11, c12, c44 = 54.0, 37.0, 20.0
s11 = (c11 + c12) / ((c11 - c12) * (c11 + 2 * c12))
s12 = -c12 / ((c11 - c12) * (c11 + 2 * c12))
s44 = 1 / c44
s0 = s11 - s12 - s44 / 2
young = 1 / (s11 - s0 / 2)
poisson = -young * (s12 + s0 / 6)
to_ev = giga * angstrom ** 3 / charge


def energy_density(strain):
    """Plane-stress energy density in GPa for principal strains."""
    e1, e2 = strain
    return young / (2 * (1 - poisson ** 2)) * (e1**2 + e2**2 + 2*poisson*e1*e2)


one = np.eye(3)
S = (s12 * np.einsum('ij,kl->ijkl', one, one)
     + s44 / 4 * (np.einsum('ik,jl->ijkl', one, one)
                  + np.einsum('il,jk->ijkl', one, one))
     + s0 * np.einsum('im,jm,km,lm->ijkl', one, one, one, one))
ex = np.array([1, -1, 0]) / math.sqrt(2)
ey = np.array([1, 1, -2]) / math.sqrt(6)
for phi in (0.0, 0.3, 1.1):
    axes = np.array([math.cos(phi) * ex + math.sin(phi) * ey,
                     -math.sin(phi) * ex + math.cos(phi) * ey])
    P = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, S)
    r = math.sqrt(2)
    plane = np.array([
        [P[0, 0, 0, 0], P[0, 0, 1, 1], r * P[0, 0, 0, 1]],
        [P[1, 1, 0, 0], P[1, 1, 1, 1], r * P[1, 1, 0, 1]],
        [r * P[0, 1, 0, 0], r * P[0, 1, 1, 1], 2 * P[0, 1, 0, 1]]])
    vec = np.array([hand[0], hand[1], 0.0])
    w_tensor = 0.5 * vec @ np.linalg.solve(plane, vec)
    assert abs(w_tensor / energy_density(hand) - 1) < 1e-9

thickness = 100.0
soft = min(order, key=lambda c: energy_density(c["strain"]))


def film_energy(c):
    return energy_density(c["strain"]) * to_ev * thickness


# ---- output ----
low, high = area_window(tol_len, tol_ang)
su, sv = shape(best["u"]), shape(best["v"])
print(f"cubic constants film, substrate: {a_film_cubic} {a_sub_cubic} A")
print(f"surface vectors film, substrate: {a_f:.4f} {a_s:.4f} A")
print(f"cell areas film, substrate: {area_f:.3f} {area_s:.3f} A^2")
print(f"tolerances: {100*tol_len:.1f} % and {tol_deg:.1f} deg")
print(f"area cap: {max_area:.0f} A^2")
print(f"area-ratio window: {low:.4f} to {high:.4f}")
print(f"superlattice pairs compared: {compared}")
print(f"pairs accepted, full comparison: {len(full)}")
print(f"pairs accepted, acute bases only: {len(acute_only)}")
print(f"accepted by full only: {len(full - acute_only)}")
print(f"accepted by acute only: {len(acute_only - full)}")
print(f"classes, all and new (g=1): {len(classes)} {len(order)}")
print("rank: p:q, area A^2, strains %, twist deg (folded to 0-15)")
for rank, c in enumerate(order[:10], 1):
    s = 100 * c["strain"]
    print(f"{rank}: {c['p']}:{c['q']}, {c['q']*area_s:.2f}, "
          f"{s[0]:+.3f} {s[1]:+.3f}, {c['twist']:.2f}")
print(f"hand-built 7:8 strains: {100*hand[0]:+.3f} {100*hand[1]:+.3f} %")
print(f"leader area: {best['q']*area_s:.2f} A^2 = "
      f"{best['q']*area_s/100:.4f} nm^2")
print(f"leader M (film, rows): {best['M'].tolist()}")
print(f"leader N (substrate, rows): {best['N'].tolist()}")
print(f"leader u: {su[0]:.4f} {su[1]:.4f} A, {math.degrees(su[2]):.3f} deg")
print(f"leader v: {sv[0]:.4f} {sv[1]:.4f} A, {math.degrees(sv[2]):.3f} deg")
print(f"mirror test, acute and full matches: {len(acute_m)} {len(full_m)}")
print(f"expansion film, substrate: {alpha_f:.0e} {alpha_s:.0e} 1/K")
print(f"heating: {heating:.0f} K")
print(f"thermal strain shift: {100*hot_shift[0]:+.4f} "
      f"{100*hot_shift[1]:+.4f} %")
print(f"hot leader p:q: {hot_order[0]['p']}:{hot_order[0]['q']}, "
      f"new classes {len(hot_order)}")
print(f"shift for {error_a} A in film constant: {100*err_shift[0]:+.4f} "
      f"{100*err_shift[1]:+.4f} %")
print(f"common area with 2x4 reconstruction, smaller of two azimuths: {q_rec*area_s:.2f} A^2")
print(f"stiffness c11 c12 c44: {c11:.0f} {c12:.0f} {c44:.0f} GPa")
print(f"(111) Young modulus, Poisson ratio: {young:.2f} GPa, {poisson:.4f}")
print(f"film thickness for energy: {thickness:.0f} A")
print(f"leader elastic energy: {film_energy(best):.3e} eV/A^2")
print(f"leader energy per common cell: "
      f"{film_energy(best)*best['q']*area_s:.4f} eV")
print(f"lowest-energy class p:q: {soft['p']}:{soft['q']}, "
      f"{soft['q']*area_s:.2f} A^2")
print(f"its strains: {100*soft['strain'][0]:+.3f} "
      f"{100*soft['strain'][1]:+.3f} %")
print(f"its elastic energy: {film_energy(soft):.3e} eV/A^2")
print("ALL CHECKS PASSED")
```

Output:

```
cubic constants film, substrate: 6.48 5.65 A
surface vectors film, substrate: 4.5821 3.9952 A
cell areas film, substrate: 18.182 15.961 A^2
tolerances: 1.0 % and 1.0 deg
area cap: 260 A^2
area-ratio window: 0.9703 to 1.0306
superlattice pairs compared: 2397
pairs accepted, full comparison: 24
pairs accepted, acute bases only: 36
accepted by full only: 0
accepted by acute only: 12
classes, all and new (g=1): 2 1
rank: p:q, area A^2, strains %, twist deg (folded to 0-15)
1: 7:8, 127.69, +0.680 -0.353, 0.00
hand-built 7:8 strains: +0.680 -0.353 %
leader area: 127.69 A^2 = 1.2769 nm^2
leader M (film, rows): [[2, 1], [-1, 3]]
leader N (substrate, rows): [[2, 1], [0, 4]]
leader u: 7.9903 16.4724 A, 75.964 deg
leader v: 7.9363 16.5208 A, 76.102 deg
mirror test, acute and full matches: 1 0
expansion film, substrate: 5e-06 6e-06 1/K
heating: 300 K
thermal strain shift: +0.0302 +0.0298 %
hot leader p:q: 7:8, new classes 1
shift for 0.01 A in film constant: -0.1551 -0.1535 %
common area with 2x4 reconstruction, smaller of two azimuths: 255.38 A^2
stiffness c11 c12 c44: 54 37 20 GPa
(111) Young modulus, Poisson ratio: 40.15 GPa, 0.4563
film thickness for energy: 100 A
leader elastic energy: 5.820e-04 eV/A^2
leader energy per common cell: 0.0743 eV
lowest-energy class p:q: 7:8, 127.69 A^2
its strains: +0.680 -0.353 %
its elastic energy: 5.820e-04 eV/A^2
ALL CHECKS PASSED
```
